# Counting the occupied modes of a narrow hard-wall channel

## Problem

A two-dimensional electron gas is confined to a long, straight channel of width $W=100$ nm. The channel bottom is flat and the side walls are impenetrable. The electrons occupy one isotropic valley and one vertical subband, with spin degeneracy 2. Interactions enter only through the given flat potential. The temperature is zero unless stated otherwise.

(a) A very wide sheet of the same material has density $5\times10^{12}$ cm$^{-2}$. How many transverse modes of the channel lie below the Fermi energy of that sheet, if both have the same band bottom?

(b) Now the channel itself contains $5\times10^{12}$ electrons per square centimetre, meaning electrons per length divided by $W$. How many modes are occupied?

(c) Explain any difference between the two counts, and find what becomes of it in wide and in very narrow channels.

(d) Find the ballistic conductance in case (b), and the range of widths that leaves the count unchanged at fixed average density.

(e) Take an effective mass of $0.2\,m_e$, a rough value for GaN. What do temperature and the other simplifications do to the answer at 4 K?

## Solution

### Transverse modes

Let $x$ run along the channel and $y$ across it, and measure energy from the flat bottom. The wave function must vanish at $y=0$ and $y=W$, so its transverse part is $\sin(m\pi y/W)$ with $m=1,2,3,\dots$. The value $m=0$ gives a function that is zero everywhere, hence no state. The energies are

$$E_m(k_x)=\frac{\hbar^2}{2m^*}\left[k_x^2+\left(\frac{m\pi}{W}\right)^2\right],$$

where $m^*$ is the effective mass. With $E_F=\hbar^2k_F^2/2m^*$, mode $m$ is occupied if $m\pi/W<k_F$. It is convenient to define

$$X=\frac{k_FW}{\pi},$$

so that the number of occupied modes is the number of positive integers below $X$. What remains is to relate $k_F$ to the density, and here the two cases differ.

### (a) Fermi energy taken from a wide sheet

In a wide sheet each state occupies an area $(2\pi)^2$ in $k$ space per unit area of sample. Filling a disc of radius $k_F$ with two spins gives

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.$$

Since 1 cm$^{-2}$ is $10^{-14}$ nm$^{-2}$, the density is $n=0.05$ nm$^{-2}$. Therefore $k_F=\sqrt{0.314}=0.5605$ nm$^{-1}$ and

$$X_0=\frac{0.5605\times100}{\pi}=17.84.$$

**Seventeen modes** lie below this Fermi energy.

### (b) Density contained in the channel

In the channel, mode $m$ is filled for $|k_x|<k_m$, where

$$k_m=\sqrt{k_F^2-\left(\frac{m\pi}{W}\right)^2}=\frac{\pi}{W}\sqrt{X^2-m^2}.$$

One-dimensional states have density $1/2\pi$ in $k_x$ per unit length. The filled interval has length $2k_m$ and there are two spins, so the mode holds $2\times2k_m/2\pi=2k_m/\pi$ electrons per length. Summing over modes and dividing by $W$,

$$n=\frac1W\sum_{m<X}\frac{2}{\pi}\,\frac{\pi}{W}\sqrt{X^2-m^2}=\frac{2}{W^2}S(X),\qquad S(X)=\sum_{m<X}\sqrt{X^2-m^2}.$$

Every term of $S$ grows with $X$, and a new term starts from zero, so $S$ is continuous and increasing for $X>1$. Mode $M$ is therefore occupied if and only if $S$ exceeds $S(M)$. There is no need to solve for $k_F$: the count follows from comparing the required value

$$S=\frac{nW^2}{2}=\frac{0.05\times10^4}{2}=250$$

with the values at integers. For $M=18$ the terms $\sqrt{324-m^2}$, from $m=1$ to 17, are

17.97, 17.89, 17.75, 17.55, 17.29, 16.97, 16.58, 16.12, 15.59, 14.97, 14.25, 13.42, 12.45, 11.31, 9.95, 8.25 and 5.92.

Their sum is $S(18)=244.2$. The same sum with $19^2=361$ and 18 terms gives $S(19)=272.7$. Since $244.2<250<272.7$, **eighteen modes** are occupied.

In terms of density, mode 18 opens at $2S(18)/W^2=4.88\times10^{12}$ cm$^{-2}$ and mode 19 at $5.45\times10^{12}$ cm$^{-2}$. The given density lies between them. Solving $S(X)=250$ numerically gives $X=18.15$ and $k_F=0.5702$ nm$^{-1}$.

The count of 17 thus belongs to a different physical situation. With the Fermi energy of part (a), the channel contains an average of $4.81\times10^{12}$ cm$^{-2}$, not $5\times10^{12}$ cm$^{-2}$.

### (c) Where the extra mode comes from

The function $\sqrt{X^2-u^2}$ describes a quarter circle for $0<u<X$, with area $\pi X^2/4$. The trapezoidal rule with unit spacing gives the point $u=0$ half weight and the points $u=1,2,\dots$ full weight:

$$\frac{X}{2}+S(X)\approx\frac{\pi X^2}{4},\qquad S(X)\approx\frac{\pi X^2}{4}-\frac X2 .$$

The term $-X/2$ is there because the sum has no $m=0$ state. Inserting $X=k_FW/\pi$ into $n=2S/W^2$,

$$n\approx\frac{2}{W^2}\left(\frac{k_F^2W^2}{4\pi}-\frac{k_FW}{2\pi}\right)=\frac{k_F^2}{2\pi}-\frac{k_F}{\pi W}.$$

Multiplication by $2\pi$ gives $k_F^2-2k_F/W-2\pi n\approx0$. The positive root is

$$k_F\approx\frac1W+\sqrt{\frac1{W^2}+2\pi n}.$$

For the present numbers this yields $X\approx18.16$, close to the value 18.15 from the full sum. The trapezoidal rule leaves an error that varies as successive modes open. At $X=18$ the smooth expression gives 245.5 instead of 244.2, so close to an opening density the sum itself must be used.

The correction also has a picture in real space. Each normalized transverse density is $(2/W)\sin^2(m\pi y/W)=[1-\cos(2m\pi y/W)]/W$, so the local density is

$$n(y)=n-\frac{2}{\pi W}\sum_{m<X}k_m\cos\frac{2m\pi y}{W}.$$

For $y$ in the half of the channel next to the wall at $y=0$, apply the trapezoidal rule again. The missing $m=0$ term contributes $-k_F/2$ to the sum. In the remaining integral put $q=m\pi/W$, so that $dm=(W/\pi)\,dq$:

$$\sum_{m<X}k_m\cos\frac{2m\pi y}{W}\approx-\frac{k_F}{2}+\frac W\pi\int_0^{k_F}\!\sqrt{k_F^2-q^2}\,\cos(2qy)\,dq .$$

The integral is a standard representation of the Bessel function $J_1$ and equals $\pi k_FJ_1(2k_Fy)/4y$. The constant part of $n(y)$ becomes $n+k_F/\pi W\approx k_F^2/2\pi$, by the density relation above. Hence

$$n(y)\approx\frac{k_F^2}{2\pi}\left[1-\frac{J_1(2k_Fy)}{k_Fy}\right].$$

This vanishes at the wall, because $J_1(z)\approx z/2$ for small $z$, and tends to the wide-sheet value away from it. The other wall gives the mirror image. The thickness of the missing layer is the integral of the second term in the bracket. With $z=2k_Fy$,

$$\int_0^\infty\frac{J_1(2k_Fy)}{k_Fy}\,dy=\frac1{k_F}\int_0^\infty\frac{J_1(z)}{z}\,dz=\frac1{k_F}.$$

Each wall thus removes the charge of a layer of thickness $1/k_F=1.75$ nm. The mean density over the central half of the channel, calculated from the full sum, is $5.18\times10^{12}$ cm$^{-2}$, against $k_F^2/2\pi=5.17\times10^{12}$ cm$^{-2}$. To contain the prescribed average, the channel must be denser in the middle than the average, which requires a higher Fermi energy. That carries $X$ past 18.

**Wide channels.** Multiplying the smooth formula by $W/\pi$ gives

$$X\approx\frac1\pi+\sqrt{\frac1{\pi^2}+X_0^2}\;\longrightarrow\;X_0+\frac1\pi\qquad(X_0\gg1).$$

The relative correction vanishes as the channel widens, but the shift remains about 0.32 of a mode. Whether it changes the integer depends on where $X_0$ falls. A value of 17.84 is close enough to 18 for the shift to matter; a value of 17.4 would not be.

**Very narrow or dilute channels.** If $nW^2<\pi/2$, the wide-sheet relation gives $X_0=W\sqrt{2n/\pi}<1$ and predicts no open mode. A channel containing any electrons at all has at least its lowest mode occupied. Here the wide-sheet relation fails completely.

### (d) Conductance and tolerance in width

Let a small voltage $V$ separate the electrochemical potentials of source and drain by $eV$. In a ballistic channel with reflectionless contacts, the source fills the right-moving states and the drain the left-moving ones. The net current of one mode comes from the energy window between the two potentials. With velocity $v=\hbar^{-1}dE/dk_x$ and two spins,

$$I=2e\int\frac{dk_x}{2\pi}\,v=\frac{2e}{2\pi\hbar}\int dE=\frac{2e}{h}\,eV=\frac{2e^2}{h}V.$$

The velocity cancels the density of states, so all occupied modes contribute equally, whatever their speed. Eighteen modes give

$$G=18\times77.48\ \mu\text{S}=1.395\ \text{mS},$$

or a resistance of 717 $\Omega$. Seventeen modes would give a conductance lower by one part in eighteen, about 6%.

At fixed average density, the count stays at 18 as long as $S(18)<nW^2/2<S(19)$, that is

$$\sqrt{\frac{2S(18)}n}<W<\sqrt{\frac{2S(19)}n},\qquad 98.8\ \text{nm}<W<104.5\ \text{nm}.$$

A loss of little more than 1 nm of width is enough to remove the eighteenth mode.

### (e) Temperature and the real channel

The mode count in (b) does not contain the mass. For an isotropic dispersion that rises with $k$, the states fill in order of $k_x^2+k_y^2$ whatever the energy scale. Moderate non-parabolicity of this kind therefore changes the energies but not the count. An anisotropic mass would change the order of filling and could change the count.

The mass does set the sensitivity to temperature. For $m^*=0.2\,m_e$ the lowest transverse level is 0.188 meV. Mode 18 starts at $18^2\times0.188=60.9$ meV and mode 19 at 67.9 meV, while the Fermi energy is 61.9 meV. The margin above mode 18 is 1.0 meV. At zero temperature a bias below 1 mV therefore keeps both electrochemical potentials above the bottom of mode 18 and below that of mode 19, as part (d) requires.

At finite temperature the occupations of the two contacts differ by $eV(-\partial f/\partial E)$ for small $V$, where $f$ is the Fermi function. Mode $m$ carries current at energies above its bottom $E_m$, now taken at $k_x=0$. Hence

$$G=\frac{2e^2}{h}\sum_m\int_{E_m}^{\infty}\left(-\frac{\partial f}{\partial E}\right)dE=\frac{2e^2}{h}\sum_mf(E_m).$$

At 4 K the thermal energy is 0.345 meV. With the average density held fixed, the sum is 17.95. Nearly all of the deficit is in mode 18, whose occupation factor is roughly $1/(1+e^{-1.01/0.345})=0.95$.

At 300 K, where $k_BT=25.9$ meV exceeds the level spacing several times over, the sum is 16.0 at the same density, and no integer count can be read from it. The fall has two parts. Once $k_BT$ smooths the steps but is still small against $E_F$, the trapezoidal rule turns the sum into about $X-\tfrac12=17.65$; the sum is already 17.68 at 20 K. The larger remaining part can be understood from the wide-channel limit. There the density of states is constant in energy, so fixed density means that heating moves equal amounts of occupation from below $E_F$ to above it. The number of mode bottoms per energy, however, falls as $E^{-1/2}$, because $m\propto\sqrt{E_m}$. The loss below $E_F$ therefore outweighs the gain above.

With rough values for GaN at low temperature, the other simplifications can be estimated as follows.

- **Second vertical subband.** Take a triangular well with relative permittivity 9 (rough) and field $en/2\varepsilon=0.50$ MV/cm, the mean of the values on the two sides of the electron layer. The second subband then lies about 0.14 eV above the first, well beyond the Fermi energy. The true gap depends on the fixed charge beyond the electron layer. If there is none, the electrons screen the field, the well flattens away from the interface and the constant field overestimates the gap. It then shrinks to about 0.06 eV, close to the Fermi energy, and the second subband may begin to fill. A depletion charge of $10^{12}$ cm$^{-2}$ raises the gap to roughly 0.10 to 0.12 eV, and one of $3\times10^{12}$ cm$^{-2}$ raises it to about 0.2 eV, above the constant-field value. The single subband is therefore an assumption of the problem, to be checked for any real layer structure.
- **Finite walls.** A wall 1 eV high, with the same mass inside it, lets the wave function leak in by about 0.44 nm. With the electrons per length held at 5.0 nm$^{-1}$, the count remains 18.
- **Curved bottom.** A parabolic rise of 10, 20 or 40 meV from the centre to the walls also leaves 18 modes at the same electrons per length. At 40 meV, however, mode 18 is only just occupied, and a rise of 60 meV empties it. These are prescribed shapes, not self-consistent electrostatic potentials.
- **Scattering.** From $v_F=\hbar k_F/m^*$ and mobility $\mu=e\tau/m^*$, the mean free path is $v_F\tau=\hbar k_F\mu/e$. A rough mobility of $10^4$ cm$^2$/Vs gives roughly 400 nm. Even a section 50 nm long, half the channel width, is more than a tenth of that. Backscattering of this order can already lower the conductance by more than the contribution of one mode, and a long channel loses more. The ballistic value in part (d) therefore requires a free path much longer than the channel. Scattering also broadens the levels. The time $\tau$ from the mobility gives $\hbar/\tau\approx0.6$ meV, but the broadening also includes small-angle collisions, which hardly affect the mobility. It is therefore usually larger than this estimate and can exceed the 1.0 meV margin. A sharp count of 18 requires that all scattering be weak, which a high mobility alone does not ensure.

The width of a fabricated channel is also uncertain. Charge trapped on etched side walls can deplete the edges, making the electrical width smaller than the drawn one. At fixed average density $X$ changes by about $X_0/W=0.18$ per nanometre, so a total loss of 20 nm would lower $X$ to about 14.6 and remove four modes. The answer of 18 therefore applies to an electrical width of 100 nm. Contact resistance would add to the 717 $\Omega$ found above. The main calculated values are collected in the numerical output.

## Calculated quantities

```
channel width: 100 nm
average density in channel: 5.00e+12 cm^-2
electrons per length: 5.000 nm^-1
effective mass (rough GaN): 0.20 m_e
wide-sheet k_F: 0.5605 nm^-1
wide-sheet x = k_F W/pi: 17.841
modes at wide-sheet Fermi energy: 17
average channel density in that case: 4.810e+12 cm^-2
required sum S = n W^2/2: 250.00
S(18): 244.22
S(19): 272.75
density that opens mode 18: 4.884e+12 cm^-2
density that opens mode 19: 5.455e+12 cm^-2
channel k_F from exact sum: 0.5702 nm^-1
channel x from exact sum: 18.149
channel x from smooth formula: 18.162
occupied modes, formula: 18
occupied modes, state-by-state filling: 18
mean density in central half: 5.183e+12 cm^-2
k_F^2/(2 pi) in channel: 5.174e+12 cm^-2
missing layer per wall, from profile: 1.76 nm
1/k_F: 1.75 nm
lowest transverse level: 0.1880 meV
level of mode 18: 60.92 meV
level of mode 19: 67.87 meV
Fermi energy in channel: 61.93 meV
Fermi energy above mode 18: 1.01 meV
conductance quantum 2e^2/h: 77.481 uS
ballistic conductance at T = 0: 1.3947 mS
ballistic resistance at T = 0: 717.0 ohm
width range for 18 modes at fixed n: 98.84 to 104.45 nm
thermal energy at 4 K: 0.345 meV
G/(2e^2/h) at 4 K: 17.954
thermal energy at 300 K: 25.85 meV
G/(2e^2/h) at 300 K: 16.021
leakage length into 1 eV wall: 0.44 nm
modes with 1 eV walls: 18
modes with bottom bowed up 10 meV at walls: 18
modes with bottom bowed up 20 meV at walls: 18
modes with bottom bowed up 40 meV at walls: 18
relative permittivity (rough GaN): 9
mean vertical field: 0.503 MV/cm
gap to second vertical subband: 137.1 meV
mobility (rough, cryogenic): 10000 cm^2/Vs
mean free path: 375 nm
channel length: 50 nm
```
